**Landau levels of the square lattice through second order in flux**

The program tests $E_n=-4t+t\phi(2n+1)-t\phi^2(2n^2+2n+1)/8+O(\phi^3)$, where $t$ is the nearest-neighbour hopping energy, $\phi=eBa^2/\hbar$ is the Peierls phase around one cell and $n=0,1,2,\dots$ is the level index. It diagonalizes the magnetic chain at two small phases and asserts that the extrapolated $\phi^2$ and $\phi^3$ coefficients agree with the formulas for $n=0$ to $3$. Further assertions cover the oscillator matrix elements, the cubic scaling of the trial-state residual, and the cell phase, degeneracy and two lowest levels of a $16\times16$ torus. The tunnelling exponent (within a tolerance too wide to test the assumed $\sqrt\phi$ prefactor), the constant $-t\phi^2/16$ missed by the area rule, and the effect of straight hopping over two cells are also asserted. For a GaAs superlattice with rough parameters and $\phi=0.301$, the output shows an $n=2$ shift of $-1.92\times10^{-5}$ eV and a remaining error of $5.9\times10^{-7}$ eV relative to the chain. The printed estimates of neglected effects show that Coulomb repulsion and a one per cent variation of the modulation both exceed this shift.

## Check in Python

```python
# Result under test: Landau levels of a square lattice near the band bottom,
#   E_n = -4 t + t phi (2n+1) - t phi^2 (2n^2+2n+1)/8 + O(phi^3),
# t = nearest-neighbour hopping energy (hopping amplitude -t),
# phi = e B a^2 / hbar = Peierls phase around one cell, n = 0, 1, 2, ...
# The levels are computed by diagonalizing lattice Hamiltonians.
# t2 = straight hopping over two cells, used to size a neglected effect.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def well_levels(phi, count, t=1.0, t2=0.0, kappa=0.0):
    """Lowest levels of the magnetic chain restricted to one cosine well."""
    m_max = int(np.pi / phi)
    x = phi * np.arange(-m_max, m_max + 1) + kappa
    size = len(x)
    h = np.diag(-2 * t * np.cos(x) - 2 * t2 * np.cos(2 * x))
    h -= t * (np.eye(size, k=1) + np.eye(size, k=-1))
    h -= t2 * (np.eye(size, k=2) + np.eye(size, k=-2))
    return np.linalg.eigvalsh(h)[:count]


def second_order(n, phi):
    return -4 + phi * (2*n + 1) - phi**2 * (2*n*n + 2*n + 1) / 8


def third_coefficient(n):
    return (n**3 + (n + 1)**3) / 192


n_list = np.arange(4)
quadratic = -(2 * n_list**2 + 2 * n_list + 1) / 8

# Coefficients of phi^2 and phi^3 extracted from diagonalization.
phi_a, phi_b = 0.04, 0.02
c2, c3 = [], []
for p in (phi_a, phi_b):
    e = well_levels(p, 4)
    c2.append((e + 4 - p * (2 * n_list + 1)) / p**2)
    c3.append((e - second_order(n_list, p)) / p**3)
c2_limit = 2 * c2[1] - c2[0]
c3_limit = 2 * c3[1] - c3[0]
assert np.allclose(c2_limit, quadratic, atol=2e-3)
assert np.allclose(c3_limit, third_coefficient(n_list), atol=2e-3)

# Oscillator matrix elements of X^4 + P^4, away from the truncation edge.
lower = np.diag(np.sqrt(np.arange(1, 40)), 1)
X = (lower + lower.T) / np.sqrt(2)
P = (lower - lower.T) / (1j * np.sqrt(2))
quartic = (np.linalg.matrix_power(X, 4) + np.linalg.matrix_power(P, 4))[:20, :20]
levels = np.arange(20)
assert np.allclose(np.diag(quartic), 1.5 * (2*levels**2 + 2*levels + 1))
row, col = np.nonzero(np.abs(quartic) > 1e-9)
assert set(np.abs(row - col)) == {0, 4}


# Residual of the corrected oscillator state on the lattice: order phi^3.
def oscillator(n, y):
    previous, current = np.zeros_like(y), np.pi**-0.25 * np.exp(-y * y / 2)
    for j in range(n):
        previous, current = current, (np.sqrt(2 / (j + 1)) * y * current
                                      - np.sqrt(j / (j + 1)) * previous)
    return current


def residual(n, phi):
    up = phi / 192 * np.sqrt((n + 1) * (n + 2) * (n + 3) * (n + 4))
    down = -phi / 192 * np.sqrt(n * (n - 1) * (n - 2) * (n - 3))

    def trial(x):
        y = x / np.sqrt(phi)
        f = oscillator(n, y) + up * oscillator(n + 4, y)
        return f + down * oscillator(n - 4, y) if n >= 4 else f

    x = phi * np.arange(-int(np.pi / phi), int(np.pi / phi) + 1)
    f = trial(x)
    hf = -trial(x + phi) - trial(x - phi) - 2 * np.cos(x) * f
    return np.linalg.norm(hf - second_order(n, phi) * f) / np.linalg.norm(f)


residual_ratio = [residual(n, 0.02) / residual(n, 0.01) for n in (0, 1, 2, 4)]
assert all(7.3 < r < 8.7 for r in residual_ratio)

# Two-dimensional torus: cell phase, degeneracy and level energies.
L = 16
phi_torus = 2 * np.pi / L
h2d = np.zeros((L * L, L * L), complex)
for ix in range(L):
    for iy in range(L):
        here = ix * L + iy
        right, above = ((ix + 1) % L) * L + iy, ix * L + (iy + 1) % L
        h2d[right, here] -= 1
        h2d[above, here] -= np.exp(1j * phi_torus * ix)
h2d = h2d + h2d.conj().T
for ix in range(L):
    for iy in range(L):
        jx, jy = (ix + 1) % L, (iy + 1) % L
        s = [ix * L + iy, jx * L + iy, jx * L + jy, ix * L + jy]
        loop = h2d[s[1], s[0]] * h2d[s[2], s[1]] * h2d[s[3], s[2]] * h2d[s[0], s[3]]
        assert abs(loop - np.exp(1j * phi_torus)) < 1e-10
torus = np.linalg.eigvalsh(h2d)
torus_degeneracy = int(np.argmax(np.diff(torus) > phi_torus)) + 1
assert torus_degeneracy == round(L * L * phi_torus / (2 * np.pi))
for n in (0, 1):
    cluster = torus[n * L:(n + 1) * L]
    assert abs(cluster.mean() - well_levels(phi_torus, 2)[n]) < 2e-4
    assert np.ptp(cluster) < 1e-3


# Width of the clusters on the infinite lattice at phi = 2 pi / q.
def cluster_widths(q, count):
    edges = []
    for kappa in (0, np.pi / q):
        for sign in (1, -1):
            h = np.diag(-2 * np.cos(2 * np.pi * np.arange(q) / q + kappa))
            h -= np.eye(q, k=1) + np.eye(q, k=-1)
            h[0, -1] -= sign
            h[-1, 0] -= sign
            edges.append(np.linalg.eigvalsh(h)[:count])
    return np.ptp(np.array(edges), axis=0)


action = quad(lambda x: np.arccosh(2 - np.cos(x)), 0, 2 * np.pi, points=[np.pi])[0]
decay_found = np.log(cluster_widths(14, 1)[0] / cluster_widths(18, 1)[0]) / 4
decay_expected = action / (2 * np.pi) + 0.5 * np.log(18 / 14) / 4
assert abs(decay_found - decay_expected) < 0.03


# Semiclassical area rule: misses -t phi^2 / 16.
def orbit_area(energy):
    c = -energy / 2
    k_max = np.arccos(np.clip(c - 1, -1, 1))

    def integrand(u):
        ky = np.arccos(np.clip(c - np.cos(k_max * np.sin(u)), -1, 1))
        return 4 * ky * k_max * np.cos(u)
    return quad(integrand, 0, np.pi / 2, epsabs=1e-9)[0]


phi_area = 0.05
area_levels = np.array([brentq(lambda e: orbit_area(e) - 2*np.pi*phi_area*(n + 0.5),
                               -4 + 1e-8, -1) for n in range(3)])
area_miss = (well_levels(phi_area, 3) - area_levels) / phi_area**2
assert np.allclose(area_miss, -1 / 16, atol=2e-3)

# Straight second hopping changes the two coefficients differently.
t2_trial = -0.02
c2_t2 = []
for p in (phi_a, phi_b):
    e = well_levels(p, 4, 1.0, t2_trial)
    c2_t2.append((e + 4 + 4*t2_trial - p*(1 + 4*t2_trial)*(2*n_list + 1)) / p**2)
assert np.allclose(2*c2_t2[1] - c2_t2[0], (1 + 16*t2_trial) * quadratic, atol=5e-3)

# Worked example: GaAs lateral superlattice, rough parameters.
a_ang, depth, mass, field = 300.0, 0.060, 0.067, 0.22
mobility, temperature, g_factor, permittivity = 1e7, 0.02, 0.44, 12.9
spread = 0.01
hb2_m = const.hbar**2 / (mass * const.m_e) / const.e * 1e20   # eV angstrom^2
recoil = hb2_m / 2 * (np.pi / a_ang)**2


def lattice_band(v0):
    """Two lowest 1D bands of v0 sin^2(pi x/a), plane-wave basis."""
    k = 2 * np.pi * np.arange(64) / 64 - np.pi
    g = np.arange(-12, 13)
    off = -v0 / 4 * (np.eye(25, k=1) + np.eye(25, k=-1))
    bands = [np.linalg.eigvalsh(np.diag(recoil * (2*g + q/np.pi)**2 + v0/2) + off)[:2]
             for q in k]
    return k, np.array(bands)


k, bands = lattice_band(depth)
t = -np.mean(bands[:, 0] * np.cos(k))
t2 = -np.mean(bands[:, 0] * np.cos(2 * k))
gap = bands[:, 1].min() - bands[:, 0].max()
phi = const.e * field * (a_ang * 1e-10)**2 / const.hbar
m_eff = const.hbar**2 / (2 * t * const.e * (a_ang * 1e-10)**2) / const.m_e
cyclotron = const.hbar * field / (m_eff * const.m_e)           # eV
assert abs(cyclotron / (2 * t * phi) - 1) < 1e-10

exact = t * (well_levels(phi, 4) + 4)
parabolic = t * phi * (2 * n_list + 1)
shift = t * phi**2 * quadratic
third = t * phi**3 * third_coefficient(n_list)
assert np.all(np.abs(exact - parabolic - shift) < 2 * third)
assert np.all(np.abs(exact - parabolic - shift) < np.abs(exact - parabolic))
with_t2 = well_levels(phi, 4, t, t2) + 4*t + 4*t2
q_near = round(2 * np.pi / phi)
widths = t * cluster_widths(q_near, 4)
assert np.all(widths < 0.1 * np.abs(shift))

# Rough sizes of effects outside the model.
site_quantum = 2 * np.sqrt(depth * recoil)
r2 = hb2_m / site_quantum
diamagnetic = hb2_m * (phi / a_ang**2)**2 * r2 / 8
zeeman = g_factor * const.physical_constants['Bohr magneton in eV/T'][0] * field
thermal = const.k * temperature / const.e
broadening = const.hbar / (mass * const.m_e * mobility * 1e-4)  # eV
mean_up = lattice_band(depth * (1 + spread / 2))[1][:, 0].mean()
mean_down = lattice_band(depth * (1 - spread / 2))[1][:, 0].mean()
site_spread = 2 * (mean_up - mean_down)
coulomb = const.e / (4*np.pi*const.epsilon_0 * permittivity * a_ang * 1e-10)

print("TESTS (energies in units of t)")
for n in n_list:
    print(f"n={n}: phi^2 coefficient found {c2_limit[n]:.5f}, formula {quadratic[n]:.5f};"
          f" phi^3 found {c3_limit[n]:.5f}, formula {third_coefficient(n):.5f}")
print("residual ratio on halving phi, n=0,1,2,4:", np.round(residual_ratio, 3))
print(f"torus {L} x {L}, phi = {phi_torus:.4f}: states in lowest level {torus_degeneracy}")
print(f"tunnelling action S = {action:.4f}")
print(f"log width decay per unit q: found {decay_found:.4f}, expected {decay_expected:.4f}")
print("(level - area rule)/phi^2 at phi=0.05, n=0,1,2:", np.round(area_miss, 5))
print("EXAMPLE INPUTS (rough GaAs superlattice values)")
print(f"period a = {a_ang:.0f} angstrom; modulation V0 = {depth:.3f} eV")
print(f"band mass = {mass:.3f} m_e; field B = {field:.2f} T")
print(f"mobility = {mobility:.0e} cm2/Vs; temperature = {temperature:.2f} K")
print(f"g factor size = {g_factor:.2f}; relative permittivity = {permittivity:.1f}")
print("EXAMPLE RESULTS (levels measured from the zero-field band bottom)")
print(f"recoil energy hbar^2 pi^2/(2 m a^2) = {recoil:.5e} eV")
print(f"hopping t = {t:.5e} eV")
print(f"Peierls phase phi = {phi:.5f} rad; flux per cell = {phi/(2*np.pi):.5f} h/e")
print(f"effective mass = {m_eff:.4f} m_e; cyclotron energy 2 t phi = {cyclotron:.5e} eV")
print(f"states per area and level = {phi/(2*np.pi*a_ang**2):.4e} per angstrom^2")
for n in n_list:
    print(f"n={n}: chain {exact[n]:.5e}, parabolic {parabolic[n]:.5e},"
          f" second order {parabolic[n]+shift[n]:.5e} eV")
    print(f"     shift {shift[n]:.4e}, chain - second order"
          f" {exact[n]-parabolic[n]-shift[n]:.4e}, phi^3 term {third[n]:.4e} eV")
print("NEGLECTED EFFECTS")
print(f"second straight hopping t2 = {t2:.4e} eV; t2/t = {t2/t:.5f}")
print(f"factor on linear term {1+4*t2/t:.4f}; factor on phi^2 shift {1+16*t2/t:.4f}")
print(f"n=2 level with t2, from its own band bottom = {with_t2[2]:.5e} eV")
print(f"gap to next 1D band = {gap:.4e} eV")
print(f"cluster width at phi = 2 pi/{q_near}: n=0 {widths[0]:.2e}, n=2 {widths[2]:.2e},"
      f" n=3 {widths[3]:.2e} eV")
print(f"site orbital <r^2> (harmonic estimate) = {r2:.0f} angstrom^2")
print(f"diamagnetic energy, common to all n = {diamagnetic:.2e} eV")
print(f"Zeeman splitting = {zeeman:.2e} eV")
print(f"thermal energy kT = {thermal:.2e} eV")
print(f"scattering broadening hbar/tau, unpatterned layer = {broadening:.2e} eV")
print(f"site-energy change for {100*spread:.0f} % of V0, well bottom fixed = {site_spread:.2e} eV")
print(f"unscreened Coulomb energy of neighbouring sites = {coulomb:.2e} eV")
print("every check passed")
```

It prints:

```
TESTS (energies in units of t)
n=0: phi^2 coefficient found -0.12500, formula -0.12500; phi^3 found 0.00521, formula 0.00521
n=1: phi^2 coefficient found -0.62499, formula -0.62500; phi^3 found 0.04688, formula 0.04688
n=2: phi^2 coefficient found -1.62496, formula -1.62500; phi^3 found 0.18231, formula 0.18229
n=3: phi^2 coefficient found -3.12489, formula -3.12500; phi^3 found 0.47401, formula 0.47396
residual ratio on halving phi, n=0,1,2,4: [7.966 7.96  7.953 7.941]
torus 16 x 16, phi = 0.3927: states in lowest level 16
tunnelling action S = 7.3277
log width decay per unit q: found 1.1926, expected 1.1977
(level - area rule)/phi^2 at phi=0.05, n=0,1,2: [-0.06231 -0.06193 -0.06157]
EXAMPLE INPUTS (rough GaAs superlattice values)
period a = 300 angstrom; modulation V0 = 0.060 eV
band mass = 0.067 m_e; field B = 0.22 T
mobility = 1e+07 cm2/Vs; temperature = 0.02 K
g factor size = 0.44; relative permittivity = 12.9
EXAMPLE RESULTS (levels measured from the zero-field band bottom)
recoil energy hbar^2 pi^2/(2 m a^2) = 6.23599e-03 eV
hopping t = 1.30572e-04 eV
Peierls phase phi = 0.30081 rad; flux per cell = 0.04788 h/e
effective mass = 0.3242 m_e; cyclotron energy 2 t phi = 7.85559e-05 eV
states per area and level = 5.3196e-07 per angstrom^2
n=0: chain 3.78180e-05, parabolic 3.92779e-05, second order 3.78010e-05 eV
     shift -1.4769e-06, chain - second order 1.7019e-08, phi^3 term 1.8512e-08 eV
n=1: chain 1.10603e-04, parabolic 1.17834e-04, second order 1.10449e-04 eV
     shift -7.3846e-06, chain - second order 1.5423e-07, phi^3 term 1.6661e-07 eV
n=2: chain 1.77783e-04, parabolic 1.96390e-04, second order 1.77190e-04 eV
     shift -1.9200e-05, chain - second order 5.9355e-07, phi^3 term 6.4791e-07 eV
n=3: chain 2.39537e-04, parabolic 2.74945e-04, second order 2.38022e-04 eV
     shift -3.6923e-05, chain - second order 1.5142e-06, phi^3 term 1.6846e-06 eV
NEGLECTED EFFECTS
second straight hopping t2 = -1.7124e-06 eV; t2/t = -0.01311
factor on linear term 0.9475; factor on phi^2 shift 0.7902
n=2 level with t2, from its own band bottom = 1.70896e-04 eV
gap to next 1D band = 2.7600e-02 eV
cluster width at phi = 2 pi/21: n=0 3.97e-14, n=2 4.28e-11, n=3 6.17e-10 eV
site orbital <r^2> (harmonic estimate) = 2940 angstrom^2
diamagnetic energy, common to all n = 4.67e-07 eV
Zeeman splitting = 5.60e-06 eV
thermal energy kT = 1.72e-06 eV
scattering broadening hbar/tau, unpatterned layer = 1.73e-06 eV
site-energy change for 1 % of V0, well bottom fixed = 1.96e-04 eV
unscreened Coulomb energy of neighbouring sites = 3.72e-03 eV
every check passed
```
